\section{What goes wrong without the relation}

A program that predicts NMR in a metal delivers a Knight shift $K$ and a spin--lattice time $T_1$ by two separate routes. The shift is a static response of first order in the hyperfine coupling. The rate is a golden-rule sum of second order, followed by a rate equation for the nuclear levels. The second route carries factors that the first does not: the $2\pi$ of the golden rule, the $\tfrac12$ in front of the spin-flip operators, the ladder factor of the nuclear spin, and the step from a transition rate to $1/T_1$. An error in any of them changes $T_1$ by a factor such as 2 or 4 and leaves a number that still looks plausible. A misplaced electron Zeeman energy in the Fermi functions gives the rate a false field dependence, which shows clearly only when that energy is not small against $T$. An identity that ties the two routes together exposes such faults in a single number, and it supplies a reference against which a measured pair $(K,T_1)$ can be compared.

The Korringa relation is that identity. For independent electrons without spin--orbit coupling, coupled to the nucleus by the Fermi contact term alone, at leading order in that coupling, with the nuclear Zeeman energy small against $T$ and the contact density of states smooth over the electron Zeeman energy,
\begin{equation}
K^2T_1T=S\,\frac{\langle\rho\rangle^2}{\langle\rho^2\rangle}\le S,\qquad S=\frac{\gamma_e^2}{4\pi\gamma_n^2},
\label{eq:main}
\end{equation}
where $\rho$ is the contact density of states and the brackets are thermal averages, both defined below. The form $K^2T_1T=S$ is the limit in which $\rho$ is constant over the thermal window. The check has a blind side: the hyperfine constant and the normalisation of $\rho$ cancel from \eqref{eq:main}, so an error in either (for example a density of states counted for both spins) passes unseen and must be caught separately.

\section{Hamiltonian, units and the contact constant}

Hartree atomic units are used, with $\hbar=e=m_e=4\pi\epsilon_0=1$ and $c=1/\alpha$. Then $\mu_0/4\pi=1/(4\pi\epsilon_0c^2)=\alpha^2$. The symbol $T$ denotes the energy $k_BT$ unless kelvin are named. The electron has moment $-\gamma_e\mathbf s$ with $\gamma_e=|g|/2>0$. The nucleus has moment $\gamma_n\mathbf I$; a maximal moment of $\mu_I$ nuclear magnetons gives $\gamma_n=(\mu_I/I)\,m_e/2m_p$. In a field $B\hat{\mathbf z}$, with the nucleus at the origin,
\begin{equation}
H=H_0+\omega_e s_z-\omega_nI_z+a\,\mathbf I\cdot\mathbf s\,\delta(\mathbf r),\qquad \omega_e=\gamma_eB,\quad \omega_n=\gamma_nB .
\label{eq:H}
\end{equation}
The electron terms are summed over electrons. $H_0$ is a spin-independent one-particle Hamiltonian with orbitals $\psi_k$ and energies $\varepsilon_k$, where $k$ is any complete label; periodicity is not assumed, and the effect of $B$ on the orbitals is neglected. Spin-up electrons lie at $E_{k\uparrow}=\varepsilon_k+\omega_e/2$ and spin-down electrons at $E_{k\downarrow}=\varepsilon_k-\omega_e/2$.

The constant $a$ follows from the field that the electron spin magnetisation makes at the nucleus. Split the magnetisation into its spherical average about the nucleus and a remainder that vanishes at the origin. The remainder produces the dipolar coupling, which \eqref{eq:H} leaves out by assumption. For the spherical part $\mathbf M=M(r)\hat{\mathbf z}$ the bound current is $\mathbf j=\nabla\times\mathbf M=\nabla M\times\hat{\mathbf z}=M'(r)\,\hat{\mathbf r}\times\hat{\mathbf z}$. The Biot--Savart law at the origin, where the vector from source to field point is $-\mathbf r$, gives
\begin{align}
\mathbf B(0)&=\alpha^2\int\frac{\mathbf j\times(-\hat{\mathbf r})}{r^2}\,d^3r,\\
(\hat{\mathbf r}\times\hat{\mathbf z})\times(-\hat{\mathbf r})&=\hat{\mathbf r}\times(\hat{\mathbf r}\times\hat{\mathbf z})=\hat{\mathbf r}\cos\theta-\hat{\mathbf z}.
\end{align}
The transverse components vanish in the azimuthal integral and the $z$ component is $\cos^2\theta-1=-\sin^2\theta$. The $r^2$ of the volume element cancels the denominator, so
\begin{equation}
B_z(0)=\alpha^2\int_0^\infty[-M'(r)]\,dr\int\sin^2\theta\,d\Omega=\frac{8\pi}{3}\alpha^2M(0),
\end{equation}
since $\int\sin^2\theta\,d\Omega=2\pi(2-\tfrac23)=8\pi/3$ and $M(\infty)=0$. The magnetisation operator at the origin is $-\gamma_e\mathbf s\,\delta(\mathbf r)$ and the nuclear energy is $-\gamma_n\mathbf I\cdot\mathbf B(0)$. The two minus signs cancel:
\begin{equation}
a=\frac{8\pi}{3}\alpha^2\gamma_e\gamma_n .
\label{eq:a}
\end{equation}
With $I_\pm=I_x\pm iI_y$ and $s_\pm=s_x\pm is_y$, multiplying out gives $I_+s_-+I_-s_+=2(I_xs_x+I_ys_y)$, hence
\begin{equation}
\mathbf I\cdot\mathbf s=I_zs_z+\tfrac12\left(I_+s_-+I_-s_+\right).
\label{eq:split}
\end{equation}
The first term shifts the nuclear levels and cannot change $m$; the second changes $m$ by one unit.

Both effects involve the orbitals only through the contact density of states per spin and its thermal average,
\begin{equation}
\rho(\varepsilon)=\sum_k|\psi_k(0)|^2\,\delta(\varepsilon-\varepsilon_k),\qquad
\langle X\rangle=\int X(\varepsilon)\,[-f'(\varepsilon)]\,d\varepsilon,
\end{equation}
with $f(E)=1/(e^{(E-\mu)/T}+1)$. The weight $-f'$ is positive, even about $\mu$ and normalised to one. Only the s component of an orbital about the nucleus is nonzero at the origin, which is the sense in which the result concerns s electrons. The unit of $\rho$ is $E_h^{-1}\,\mathrm{bohr}^{-3}$, so $a\rho$ is dimensionless. It is the expansion parameter, and everything below is of leading order in it.

\section{The shift}

To first order in $a$ the level $m$ moves by $a\,m\,\langle s_z\delta\rangle_0$, where $\langle s_z\delta\rangle_0=\tfrac12[n_\uparrow(0)-n_\downarrow(0)]$ is evaluated without the hyperfine term:
\begin{equation}
\langle s_z\delta\rangle_0=\frac12\int\rho(\varepsilon)\left[f(\varepsilon+\tfrac{\omega_e}{2})-f(\varepsilon-\tfrac{\omega_e}{2})\right]d\varepsilon .
\label{eq:sz}
\end{equation}
The chemical potential is fixed by the electron number $\int g(\varepsilon)[f(\varepsilon+\omega_e/2)+f(\varepsilon-\omega_e/2)]\,d\varepsilon$, with $g$ the total density of states per spin. This expression is even in $\omega_e$, so $\mu$ moves only at order $\omega_e^2$. Expanding the bracket of \eqref{eq:sz} gives $\omega_ef'+\omega_e^3f'''/24+\dots$, and two integrations by parts turn $\int\rho f'''$ into $\int\rho''f'=-\langle\rho''\rangle$. At fixed $\mu$,
\begin{equation}
\langle s_z\delta\rangle_0=-\frac{\omega_e}{2}\langle\rho\rangle\left[1+\frac{\omega_e^2}{24}\frac{\langle\rho''\rangle}{\langle\rho\rangle}+\dots\right],
\end{equation}
and the shift of $\mu$ adds a relative term of the same order $\omega_e^2$. The derivatives have moved from $f$ onto $\rho$, so the correction is small when $\rho$ varies slowly over $\omega_e$, whatever the ratio $\omega_e/T$.

The nuclear levels are $-\gamma_nBm-a\,m\,\gamma_eB\langle\rho\rangle/2\equiv-\gamma_nB(1+K)m$, which defines
\begin{equation}
K=\frac{a\gamma_e\langle\rho\rangle}{2\gamma_n}=\frac{4\pi}{3}\alpha^2\gamma_e^2\langle\rho\rangle .
\label{eq:K}
\end{equation}
The shift is positive for either sign of $\gamma_n$, because $a\propto\gamma_n$: the electron moments align with $B$ and the contact field adds to it. In SI, $a=\tfrac23\mu_0\hbar^2\gamma_e\gamma_n$ and $K=\mu_0(\hbar\gamma_e)^2\langle\rho\rangle/3$.

A route that never forms $\rho$ is useful as a check. Treat $m$ as a number and let $F(B,m)=\Omega+\mu N$ be the electronic free energy at fixed $N$, with $\Omega$ the grand potential of $H_0+\omega_es_z+a\,m\,s_z\delta$. $F$ is stationary in $\mu$, so the Hellmann--Feynman theorem gives $\partial F/\partial m=a\langle s_z\delta\rangle$, and
\begin{equation}
K=-\frac{1}{\gamma_n}\frac{\partial^2F}{\partial B\,\partial m}\bigg|_{B=m=0}.
\label{eq:KF}
\end{equation}

\section{Spin-flip rates}

\subsection{Matrix element}

From $I_-I_+=I_x^2+I_y^2+i[I_x,I_y]=\mathbf I^2-I_z^2-I_z$ the squared norm of $I_+|m\rangle$ is
\begin{equation}
L_m=I(I+1)-m(m+1).
\end{equation}
For spin $\tfrac12$ the same formula gives $s_-|\!\uparrow\rangle=|\!\downarrow\rangle$ with unit weight. By \eqref{eq:split}, $|\langle m+1,\downarrow|\mathbf I\cdot\mathbf s|m,\uparrow\rangle|^2=L_m/4$. For $I=\tfrac32$ the values are $L=3,4,3$.

\subsection{Occupations}

In second quantisation the lowering part of the contact spin density is
\begin{equation}
s_-(0)=\sum_{kk'}\psi_{k'}^*(0)\,\psi_k(0)\,c^\dagger_{k'\downarrow}c_{k\uparrow}.
\end{equation}
Acting on an occupation-number state, each term gives either zero or one new occupation-number state, and different pairs $(k,k')$ give orthogonal states, so there are no cross terms. The term is nonzero when $k\!\uparrow$ is full and $k'\!\downarrow$ is empty. In the grand-canonical ensemble of independent electrons the density operator is a product over spin orbitals, and the probability of that event is $f(E_{k\uparrow})[1-f(E_{k'\downarrow})]$. The intermediate state differs in energy from the initial one by $E_{k'\downarrow}-E_{k\uparrow}$, so, writing $s_\pm$ for the contact operators,
\begin{equation}
\langle s_+(t)s_-\rangle=\sum_{kk'}|\psi_k(0)|^2|\psi_{k'}(0)|^2f(E_{k\uparrow})[1-f(E_{k'\downarrow})]\,e^{i(E_{k\uparrow}-E_{k'\downarrow})t}.
\label{eq:corr}
\end{equation}
The assumption of independent electrons enters the rate here.

\subsection{Golden rule}

A constant perturbation with matrix element $V$, switched on at $t=0$ between states of energy difference $\Delta=E_{\rm final}-E_{\rm initial}$, gives the first-order amplitude $-iV\int_0^te^{i\Delta\tau}d\tau$. Its squared modulus and the time derivative of it are
\begin{equation}
P(t)=|V|^2\,\frac{2-2\cos\Delta t}{\Delta^2},\qquad \frac{dP}{dt}=|V|^2\,\frac{2\sin\Delta t}{\Delta}.
\end{equation}
For $m\to m+1$ the nucleus loses the energy $\omega_n$ (whether $\omega_n$ includes the factor $1+K$ is a matter of higher order in $a$), so $\Delta=E_{k'\downarrow}-E_{k\uparrow}-\omega_n$. Summing over the transitions with their weights,
\begin{equation}
\frac{dP_{m\to m+1}}{dt}=L_m\,\frac{a^2}{4}\sum_{kk'}|\psi_k(0)|^2|\psi_{k'}(0)|^2f(E_{k\uparrow})[1-f(E_{k'\downarrow})]\,\frac{2\sin\Delta t}{\Delta}.
\label{eq:finite}
\end{equation}
The kernel has area $\int2\sin(\Delta t)/\Delta\,d\Delta=2\pi$ and width $1/t$. It acts as $2\pi\delta(\Delta)$ when the summed weight is smooth on the scale $1/t$, which needs $t\gg1/T$ and a level spacing much smaller than $1/t$, while first order needs $t\ll T_1$. If $\rho$ has no structure narrower than $T$, a window between these limits exists when $T_1T\gg1$, and the result below gives $T_1T=1/(\pi a^2\langle\rho^2\rangle)$, so the condition is again $a\rho\ll1$. If $\rho$ has a resonance of width $\Gamma<T$, the time must also be long against $1/\Gamma$, and the stronger condition $T_1\Gamma\gg1$ is needed.

Insert $1=\int dE\,\delta(E-E_{k\uparrow})$ and $1=\int dE'\,\delta(E'-E_{k'\downarrow})$. The sums become $\rho(E-\omega_e/2)$ and $\rho(E'+\omega_e/2)$, and $\delta(\Delta)$ sets $E'=E+\omega_n$. With $2\pi\cdot a^2/4=\pi a^2/2$, the rate is $W_{m\to m+1}=L_mw_+$, where
\begin{equation}
w_+=\frac{\pi a^2}{2}\int\rho(E-\tfrac{\omega_e}{2})\,\rho(E+\omega_n+\tfrac{\omega_e}{2})\,f(E)\,[1-f(E+\omega_n)]\,dE .
\label{eq:wp}
\end{equation}
The Fermi functions depend on the total one-electron energy, which changes by $\omega_n$ only. The electron Zeeman energy released in the flip goes into orbital energy and appears in the arguments of $\rho$ alone.

The reverse process has the same ladder factor, $W_{m+1\to m}=L_mw_-$, and exchanges the roles of the spins, so $w_-$ is \eqref{eq:wp} with $\omega_e\to-\omega_e$, $\omega_n\to-\omega_n$. Shifting its integration variable by $\omega_n$,
\begin{equation}
w_-=\frac{\pi a^2}{2}\int\rho(E+\omega_n+\tfrac{\omega_e}{2})\,\rho(E-\tfrac{\omega_e}{2})\,f(E+\omega_n)\,[1-f(E)]\,dE .
\end{equation}
The product of densities is the same as in \eqref{eq:wp}. From $f/(1-f)=e^{-(E-\mu)/T}$,
\begin{equation}
\frac{f(E)[1-f(E+\omega)]}{f(E+\omega)[1-f(E)]}=e^{\omega/T}
\label{eq:db}
\end{equation}
at every $E$, so $w_+/w_-=e^{\omega_n/T}$ for any $\rho$. The nuclear levels therefore relax to the Boltzmann distribution at the electron temperature.

\subsection{The thermal integral}

Adding and subtracting $f(E)f(E+\omega)$ and using \eqref{eq:db},
\begin{align}
f(E)-f(E+\omega)&=f(E)[1-f(E+\omega)]-f(E+\omega)[1-f(E)]\nonumber\\
&=f(E)[1-f(E+\omega)]\,(1-e^{-\omega/T}).
\end{align}
The left side equals $-\int_0^\omega f'(E+u)\,du$, and its integral over $E$ is $\omega$ because $-f'$ has unit area. Hence
\begin{equation}
\int f(E)[1-f(E+\omega)]\,dE=\frac{\omega}{1-e^{-\omega/T}} .
\end{equation}
For constant $\rho$, with $x=\omega_n/T$,
\begin{equation}
w_++w_-=\frac{\pi a^2\rho^2}{2}\,\omega_n\left[\frac{e^x}{e^x-1}+\frac{1}{e^x-1}\right]=\frac{\pi a^2\rho^2}{2}\,\omega_n\coth\frac x2=\pi a^2\rho^2T\left(1+\frac{x^2}{12}+\dots\right).
\label{eq:coth}
\end{equation}
For $x\gg1$ the sum saturates at $\pi a^2\rho^2\omega_n/2$ and is no longer proportional to $T$. For $\omega_n\ll T$, an implementation that puts $\omega_e$ in place of $\omega_n$ here multiplies the rate by the spurious factor $(\omega_e/2T)\coth(\omega_e/2T)$.

For general $\rho$ and $\omega_n\to0$, differentiate $f$: $f'=-f(1-f)/T$. The dependence on $\omega_e$ follows by Taylor expansion with $h=\omega_e/2$:
\begin{equation}
\rho(E-h)\rho(E+h)=\rho^2+h^2(\rho\rho''-\rho'^2)+\dots=\rho^2\left[1+h^2(\ln\rho)''+\dots\right].
\label{eq:we}
\end{equation}
When $\rho$ varies slowly over $\omega_e$ the bracket is one, and
\begin{equation}
w_++w_-=\pi a^2T\langle\rho^2\rangle .
\label{eq:rate}
\end{equation}
The factor $T$ counts the electrons within the thermal window that have both a full initial and an empty final state.

\section{From transition rates to $T_1$}

The nuclei are treated as independent, with equally spaced levels (no quadrupole splitting) and populations $p_m$; an overbar denotes $\sum_mp_m(\cdot)$. From level $m$ the spin goes up at rate $w_+L_m$ and down at rate $w_-L_{m-1}$. With $C=I(I+1)$, $L_m=C-m^2-m$ and $L_{m-1}=C-m^2+m$. An upward jump changes $m$ by $+1$ and a downward jump by $-1$, so
\begin{equation}
\frac{d\overline m}{dt}=\overline{w_+L_m-w_-L_{m-1}}=-(w_++w_-)\,\overline m+(w_+-w_-)\left(C-\overline{m^2}\right).
\label{eq:m}
\end{equation}
For $I=\tfrac12$, $m^2=\tfrac14$ is constant and the relaxation is a single exponential with $1/T_1=w_++w_-$ at any $x$. For larger $I$ the second moment is needed. The jumps change $m^2$ by $1+2m$ and $1-2m$. Write $w_\pm=w\pm d$ and use $L_m+L_{m-1}=2C-2m^2$, $L_m-L_{m-1}=-2m$:
\begin{align}
\frac{d\overline{m^2}}{dt}&=w\,\overline{(L_m+L_{m-1})+2m(L_m-L_{m-1})}+d\,\overline{(L_m-L_{m-1})+2m(L_m+L_{m-1})}\nonumber\\
&=w\left(2C-6\overline{m^2}\right)+d\,\overline{\left[(4C-2)m-4m^3\right]} .
\end{align}
Detailed balance gives $d/w=\tanh(x/2)$. For $x\ll1$ and populations that differ from uniform by order $x$, the odd moments in the last term are of order $x$, so that term is of order $wx^2$. After saturation or inversion of all transitions $\overline{m^2}$ starts at $C/3+O(x^2)$ and stays there. Equation \eqref{eq:m} becomes
\begin{equation}
\frac{d\overline m}{dt}=-\frac{\overline m-m_{\rm eq}}{T_1},\qquad \frac1{T_1}=w_++w_-,\qquad m_{\rm eq}=\frac{2C}{3}\tanh\frac x2\simeq\frac{Cx}{3},
\end{equation}
with neglected terms of order $wx^3$, that is of order $x^2$ relative to the driving term. The ladder factor has dropped out: $T_1$ does not depend on $I$ except through $\gamma_n$.

Other combinations of populations decay faster. For $I=\tfrac32$ and $w_+=w_-=w$ the rate matrix has diagonal $-w(3,7,7,3)$ and off-diagonal $w(3,4,3)$. On vectors $(p,q,q,p)$ it acts as $w\left(\begin{smallmatrix}-3&3\\3&-3\end{smallmatrix}\right)$, with eigenvalues $0$ and $-6w$. On vectors $(p,q,-q,-p)$ it acts as $w\left(\begin{smallmatrix}-3&3\\3&-11\end{smallmatrix}\right)$, with trace $-14w$ and determinant $24w^2$, hence eigenvalues $-2w$ and $-12w$. In units of $1/T_1=2w$ the decay rates are $1,3,6$. A preparation that acts on one transition only is not proportional to $m$ and excites faster modes as well: saturating the central transition excites the rates $1$ and $6$, saturating an outer one excites all three. At $x=2$ the identification fails altogether for $I=\tfrac32$: the slowest eigenvalue is $1.84\,(w_++w_-)$.

The shift $K$ and, for $\omega_n\ll T$, the relaxation rate $1/T_1=w_++w_-$ have now been derived separately from the same contact density of states $\rho$. It remains to combine them into the Korringa product, to test the result on a chain model and a sodium example, and to set out where the relation fails.
